# Band-energy error from dropping a neighbour shell in a p-orbital model: test program

```python
"""
Result under test: dropping one neighbour shell from an orthogonal p-orbital
Hamiltonian moves each ordered energy by at most Z*max(|Vs|,|Vp|).
For a cubic shell the sharper ceiling is Z*(|Vs|+2|Vp|)/3.
Z: dropped neighbours per atom, counting both R and -R.
Vs, Vp: pp-sigma and pp-pi hoppings in eV.
fcc vectors R are integers in units of a/2; q = k*a/2 is dimensionless.
All material parameters are rough model inputs for an fcc-Pb-like p band.
"""
import itertools
import numpy as np
from scipy.constants import k as boltzmann, e as charge

rng = np.random.default_rng(7)


def bond_matrix(direction, vs, vp):
    n = np.asarray(direction, float)
    n = n / np.linalg.norm(n)
    return vp * np.eye(3) + (vs - vp) * np.outer(n, n)


def bloch(vectors, vs, vp, q):
    blocks = np.array([bond_matrix(r, vs, vp) for r in vectors])
    phase = np.exp(1j * q @ np.asarray(vectors, float).T)
    return (phase @ blocks.reshape(len(vectors), 9)).reshape(-1, 3, 3)


def energies(h):
    return np.linalg.eigvalsh(h)


def largest_change(e1, e2):
    return np.max(np.abs(e1 - e2))


def fcc_shell(norm2):
    return np.array([r for r in itertools.product(range(-3, 4), repeat=3)
                     if sum(r) % 2 == 0 and sum(x * x for x in r) == norm2])


def simple_ceiling(z, vs, vp):
    return z * max(abs(vs), abs(vp))


def cubic_ceiling(z, vs, vp):
    return z * (abs(vs) + 2 * abs(vp)) / 3


def mesh(n, offset=(0, 0, 0)):
    axes = [2 * np.pi * (np.arange(n) + s) / n for s in offset]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


# Bond matrix from explicit orbitals and a two-centre potential.
axis = np.arange(-6.0, 7.01, 0.2)
points = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
points = points.reshape(-1, 3)


def integrated_bond(direction):
    shift = 1.6 * np.asarray(direction) / np.linalg.norm(direction)
    other = points - shift
    r2, s2 = np.sum(points**2, axis=1), np.sum(other**2, axis=1)
    potential = -np.exp(-0.5 * r2) - np.exp(-0.5 * s2)
    weight = potential * np.exp(-0.8 * (r2 + s2)) * 0.2**3
    return points.T @ (weight[:, None] * other)


along_z = integrated_bond([0, 0, 1])
tilted = integrated_bond([1, 2, -1.5])
assert np.allclose(tilted, bond_matrix([1, 2, -1.5], along_z[2, 2],
                                       along_z[0, 0]), atol=1e-8)
assert abs(along_z[2, 2] - along_z[0, 0]) > 1e-3

# Rough model inputs.
a = 0.495
vs1, vp1 = 1.2, -0.2
vs2, vp2 = 0.15, -0.03
near, second, third = fcc_shell(2), fcc_shell(4), fcc_shell(6)

# Bloch energies against a periodic real-space supercell.
primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
inverse = np.linalg.inv(primitive)
cells = list(itertools.product(range(3), repeat=3))
index = {c: i for i, c in enumerate(cells)}


def supercell(shells):
    h = np.zeros((81, 81))
    for vectors, vs, vp in shells:
        for r in vectors:
            step = np.rint(r @ inverse).astype(int)
            block = bond_matrix(r, vs, vp)
            for c, i in index.items():
                j = index[tuple(int(x) for x in (np.array(c) + step) % 3)]
                h[3*i:3*i+3, 3*j:3*j+3] += block
    return h


q_cell = np.array([inverse @ np.array(c) * 2 * np.pi / 3 for c in cells])
h_cell = bloch(near, vs1, vp1, q_cell) + bloch(second, vs2, vp2, q_cell)
real_space = energies(supercell([(near, vs1, vp1), (second, vs2, vp2)]))
assert np.allclose(np.sort(energies(h_cell).ravel()), real_space, atol=1e-10)

# Random fcc models.
for trial in range(60):
    shell = (second, third)[trial % 2]
    v = rng.normal(size=4)
    q = rng.uniform(0, 2 * np.pi, (50, 3))
    base = bloch(near, v[0], v[1], q)
    dropped = bloch(shell, v[2], v[3], q)
    error = largest_change(energies(base + dropped), energies(base))
    assert error <= cubic_ceiling(len(shell), v[2], v[3]) + 1e-10
    assert error <= simple_ceiling(len(shell), v[2], v[3]) + 1e-10
    assert np.isclose(np.linalg.norm(bond_matrix(rng.normal(size=3), v[2],
                      v[3]), 2), max(abs(v[2]), abs(v[3])))

# Irregular clusters with different numbers of dropped neighbours.
for trial in range(100):
    sites = rng.uniform(0, 3, (10, 3))
    kept = np.diag(rng.normal(size=30))
    removed = np.zeros((30, 30))
    count = np.zeros(10, int)
    vs, vp = rng.normal(size=2)
    for i, j in itertools.combinations(range(10), 2):
        d = sites[j] - sites[i]
        far = np.linalg.norm(d) > 1.8
        block = bond_matrix(d, vs, vp) if far else bond_matrix(d, 1.0, -0.2)
        target = removed if far else kept
        target[3*i:3*i+3, 3*j:3*j+3] = block
        target[3*j:3*j+3, 3*i:3*i+3] = block.T
        count[[i, j]] += int(far)
    error = largest_change(energies(kept + removed), energies(kept))
    assert error <= simple_ceiling(count.max(), vs, vp) + 1e-10

# Straight chain: the simple ceiling is attained.
q0 = np.zeros((1, 3))
chain1 = bloch([[1, 0, 0], [-1, 0, 0]], vs1, vp1, q0)
chain2 = bloch([[2, 0, 0], [-2, 0, 0]], vs2, vp2, q0)
chain_error = largest_change(energies(chain1 + chain2), energies(chain1))
chain_limit = simple_ceiling(2, vs2, vp2)
assert np.isclose(chain_error, chain_limit)

# Worked fcc example.
q = mesh(24)
h1, h2 = bloch(near, vs1, vp1, q), bloch(second, vs2, vp2, q)
e_short, e_full = energies(h1), energies(h1 + h2)
simple = simple_ceiling(len(second), vs2, vp2)
cubic = cubic_ceiling(len(second), vs2, vp2)
error = largest_change(e_short, e_full)
rms_error = np.sqrt(np.mean((e_short - e_full)**2))
assert error <= cubic + 1e-10 and cubic < simple
assert np.isclose(error, cubic)
q_special = np.array([[0, np.pi / 2, np.pi / 2]])
special_short = energies(bloch(near, vs1, vp1, q_special))[0]
special_full = energies(bloch(near, vs1, vp1, q_special)
                        + bloch(second, vs2, vp2, q_special))[0]
assert np.isclose(special_full[1] - special_short[1], 2*vs2 - 4*vp2)

# Two p electrons per atom: one third of the spatial levels are filled.
electrons = 2


def filling_changes(n, offset):
    qq = mesh(n, offset)
    short = bloch(near, vs1, vp1, qq)
    full = short + bloch(second, vs2, vp2, qq)
    filled = len(qq) * electrons // 2
    x, y = [np.sort(energies(h).ravel())[:filled] for h in (short, full)]
    return 2 * (x.sum() - y.sum()) / len(qq), x[-1] - y[-1]


sum_change, fermi_change = filling_changes(32, (0.13, 0.29, 0.41))
sum_check, fermi_check = filling_changes(40, (0.37, 0.11, 0.23))
assert abs(sum_change) <= electrons * cubic
assert abs(fermi_change) <= cubic
assert abs(sum_change - sum_check) < 0.01
assert abs(fermi_change - fermi_check) < 0.03

# On-site spin-orbit coupling xi L.S.
xi = 0.9
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = sum(xi / 2 * np.kron(-1j * levi[i], pauli[i]) for i in range(3))
so_levels = energies(spin_orbit)
so_splitting = so_levels[-1] - so_levels[0]
assert np.isclose(so_splitting, 1.5 * xi)


def with_spin(h):
    return np.einsum("kij,st->kisjt", h, np.eye(2)).reshape(-1, 6, 6)


e_so_short = energies(with_spin(h1) + spin_orbit)
e_so_full = energies(with_spin(h1 + h2) + spin_orbit)
so_effect = largest_change(e_so_full, np.repeat(e_full, 2, axis=1))
so_drop_error = largest_change(e_so_short, e_so_full)
assert so_drop_error <= cubic + 1e-10

# Nearest-neighbour mixing with an s band.
s_level, vss, vsp = -8.0, -0.3, 0.7
phase = np.exp(1j * q @ near.T)
units = near / np.linalg.norm(near, axis=1)[:, None]
h_sp = np.zeros((len(q), 4, 4), complex)
h_sp[:, 0, 0] = s_level + vss * phase.sum(axis=1)
h_sp[:, 0, 1:] = vsp * phase @ units
h_sp[:, 1:, 0] = -vsp * phase @ units
h_sp[:, 1:, 1:] = h1 + h2
assert np.allclose(h_sp, h_sp.conj().transpose(0, 2, 1))
s_effect = largest_change(energies(h_sp)[:, 1:], e_full)

# Second-shell overlap, with the p level as energy zero.
ss2, sp2 = -0.02, 0.005
overlap = np.eye(3) + bloch(second, ss2, sp2, q)
transform = np.linalg.inv(np.linalg.cholesky(overlap))
h_overlap = transform @ (h1 + h2) @ transform.conj().transpose(0, 2, 1)
overlap_effect = largest_change(energies(h_overlap), e_full)
# The same hoppings give different energies, although no hopping is dropped.
assert overlap_effect > 0.01

# Exponential extrapolation through the first two shells.
d1, d2, d3 = a / np.sqrt(2), a, a * np.sqrt(1.5)
length_s = (d2 - d1) / np.log(vs1 / vs2)
length_p = (d2 - d1) / np.log(vp1 / vp2)


def hopping(distance):
    return (vs2 * np.exp(-(distance - d2) / length_s),
            vp2 * np.exp(-(distance - d2) / length_p))


vs3, vp3 = hopping(d3)
h3 = bloch(third, vs3, vp3, q)
third_error = largest_change(energies(h1 + h2 + h3), e_full)
third_simple = simple_ceiling(len(third), vs3, vp3)
third_cubic = cubic_ceiling(len(third), vs3, vp3)
assert third_error <= third_cubic + 1e-10


def tail_ceiling(limit):
    g = np.arange(-limit, limit + 1)
    x, y, z = np.meshgrid(g, g, g, indexing="ij")
    norm2 = x*x + y*y + z*z
    selected = norm2[((x + y + z) % 2 == 0) & (norm2 > 4)]
    s, p = hopping(a / 2 * np.sqrt(selected))
    return np.maximum(np.abs(s), np.abs(p)).sum()


tail = tail_ceiling(20)
assert abs(tail - tail_ceiling(14)) < 1e-4

bond_change = 0.02
thermal_hopping = vs1 * (1 - np.exp(-bond_change / length_s))
temperature = 300.0
thermal_energy = boltzmann * temperature / charge


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Lattice constant a", a, "nm")
show("First-shell distance", d1, "nm")
show("Second-shell distance", d2, "nm")
print("Neighbours in shells 1, 2, 3:", len(near), len(second), len(third))
show("First-shell pp-sigma", vs1)
show("First-shell pp-pi", vp1)
show("Second-shell pp-sigma", vs2)
show("Second-shell pp-pi", vp2)
show("Simple ceiling, second shell", simple)
show("Cubic ceiling, second shell", cubic)
show("Largest band error on mesh", error)
show("Root-mean-square band error on mesh", rms_error)
show("Simple ceiling / largest error", simple / error, "(ratio)", 2)
show("Lowest full-model energy on mesh", e_full.min())
show("Highest full-model energy on mesh", e_full.max())
print("Energies at (0,pi/a,pi/a), truncated (eV):",
      " ".join(f"{x + 0.0:.3f}" for x in np.round(special_short, 10)))
print("Energies at (0,pi/a,pi/a), full (eV):",
      " ".join(f"{x:.3f}" for x in special_full))
show("Chain: error at k=0", chain_error)
show("Chain: simple ceiling", chain_limit)
print("p electrons per atom:", electrons)
show("Summed energy, truncated minus full", sum_change, "eV/atom")
show("Simple ceiling on summed energy", electrons * simple, "eV/atom")
show("Cubic ceiling on summed energy", electrons * cubic, "eV/atom")
show("Highest filled level on mesh, truncated minus full", fermi_change, "eV", 2)
show("Spin-orbit parameter xi (rough)", xi)
show("Atomic spin-orbit splitting", so_splitting)
show("Largest band change from spin-orbit", so_effect)
show("Largest truncation error with spin-orbit", so_drop_error)
show("s level relative to p (rough)", s_level)
show("First-shell ss-sigma (rough)", vss)
show("First-shell sp-sigma (rough)", vsp)
show("Largest p-band change from s mixing on mesh", s_effect)
show("Second-shell sigma overlap (rough)", ss2, "(dimensionless)")
show("Second-shell pi overlap (rough)", sp2, "(dimensionless)")
show("Largest band change from this overlap on mesh", overlap_effect)
show("Sigma decay length", length_s, "nm", 4)
show("Pi decay length", length_p, "nm", 4)
show("Third-shell distance", d3, "nm")
show("Third-shell pp-sigma, extrapolated", vs3, "eV", 4)
show("Third-shell pp-pi, extrapolated", vp3, "eV", 4)
show("Largest band error, third shell dropped", third_error)
show("Simple ceiling, third shell", third_simple)
show("Cubic ceiling, third shell", third_cubic)
show("Simple ceiling, shell 3 and all beyond", tail)
show("Thermal bond-length change (rough)", bond_change, "nm")
show("Resulting drop of one first-shell pp-sigma", thermal_hopping)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", thermal_energy, "eV", 4)
print("verified")
```

It prints:

```
Lattice constant a: 0.495 nm
First-shell distance: 0.350 nm
Second-shell distance: 0.495 nm
Neighbours in shells 1, 2, 3: 12 6 24
First-shell pp-sigma: 1.200 eV
First-shell pp-pi: -0.200 eV
Second-shell pp-sigma: 0.150 eV
Second-shell pp-pi: -0.030 eV
Simple ceiling, second shell: 0.900 eV
Cubic ceiling, second shell: 0.420 eV
Largest band error on mesh: 0.420 eV
Root-mean-square band error on mesh: 0.182 eV
Simple ceiling / largest error: 2.14 (ratio)
Lowest full-model energy on mesh: -5.780 eV
Highest full-model energy on mesh: 3.380 eV
Energies at (0,pi/a,pi/a), truncated (eV): -2.800 0.000 2.800
Energies at (0,pi/a,pi/a), full (eV): -3.100 0.420 2.500
Chain: error at k=0: 0.300 eV
Chain: simple ceiling: 0.300 eV
p electrons per atom: 2
Summed energy, truncated minus full: 0.071 eV/atom
Simple ceiling on summed energy: 1.800 eV/atom
Cubic ceiling on summed energy: 0.840 eV/atom
Highest filled level on mesh, truncated minus full: -0.09 eV
Spin-orbit parameter xi (rough): 0.900 eV
Atomic spin-orbit splitting: 1.350 eV
Largest band change from spin-orbit: 0.900 eV
Largest truncation error with spin-orbit: 0.389 eV
s level relative to p (rough): -8.000 eV
First-shell ss-sigma (rough): -0.300 eV
First-shell sp-sigma (rough): 0.700 eV
Largest p-band change from s mixing on mesh: 1.793 eV
Second-shell sigma overlap (rough): -0.020 (dimensionless)
Second-shell pi overlap (rough): 0.005 (dimensionless)
Largest band change from this overlap on mesh: 0.122 eV
Sigma decay length: 0.0697 nm
Pi decay length: 0.0764 nm
Third-shell distance: 0.606 nm
Third-shell pp-sigma, extrapolated: 0.0304 eV
Third-shell pp-pi, extrapolated: -0.0070 eV
Largest band error, third shell dropped: 0.223 eV
Simple ceiling, third shell: 0.730 eV
Cubic ceiling, third shell: 0.355 eV
Simple ceiling, shell 3 and all beyond: 0.909 eV
Thermal bond-length change (rough): 0.020 nm
Resulting drop of one first-shell pp-sigma: 0.299 eV
Temperature: 300 K
Thermal energy kT: 0.0259 eV
verified
```
